# Opposite Nitrogen and Aluminium Responses to C/Si in 4H-SiC Epitaxy: verification in Python

```python
"""Site competition in Si-face 4H-SiC epitaxy.
Result under test: with more carbon supply at fixed silicon supply,
 x_N  = h_N  p_N0  / (R + h_N  p_C  / K_N )   always falls,
 x_Al = h_Al p_Al0 / (R + h_Al p_Si / K_Al)   rises iff h_Al/K_Al > h_Si.
p_i0: supplied pressure, p_i: pressure at the surface (Torr),
h_i: transport velocity (cm/s), R: growth flux (Torr cm/s),
x: dopant fraction on its sublattice, K_N, K_Al: site selectivities,
R = k (p_Si p_C - K): growth law with rate k and equilibrium product K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def host(si0, c0, h_si, h_c, k, K):
    """Closed form: surface p_Si, p_C and growth flux R."""
    s = h_si / h_c
    D = c0 - s * si0
    a, b, c = k * s, k * D + h_si, h_si * si0 + k * K
    si = 2 * c / (b + np.sqrt(b * b + 4 * a * c))
    return si, s * si + D, h_si * (si0 - si)


def host_numeric(si0, c0, h_si, h_c, k, K):
    """Root search on the balances themselves (growth, R > 0)."""
    def carbon(si):
        return c0 - h_si / h_c * (si0 - si)

    def mismatch(si):
        return h_si * (si0 - si) - k * (si * carbon(si) - K)
    low = max(0.0, si0 - h_c / h_si * c0)
    si = brentq(mismatch, low, si0, xtol=1e-16, rtol=1e-14)
    return si, carbon(si), h_si * (si0 - si)


def dopant(h_d, d0, K_d, p_host, R):
    return h_d * d0 / (R + h_d * p_host / K_d)


# Site law: stationary state of an exposed carbon site (empty, C, N)
for _ in range(20):
    kC, kN, dC, dN, g, pC, pN = 10 ** rng.uniform(-1, 1, 7)
    rates = np.array([[-(kC*pC + kN*pN), dC + g, dN + g],
                      [kC*pC, -(dC + g), 0.0],
                      [kN*pN, 0.0, -(dN + g)]])
    system = np.vstack([rates, np.ones(3)])
    theta = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
    selectivity = kN / kC * (dC + g) / (dN + g)
    assert np.isclose(theta[2] / theta[1], selectivity * pN / pC, rtol=1e-8)

# Example parameters (round values, rough typical regime)
T = 1600 + 273.15
h, si0, k, K = 100.0, 0.01, 1.0e5, 1.0e-6
n0, al0, K_N, K_Al = 1.0e-7, 1.0e-8, 0.01, 0.05
a_lat, c_lat = 0.308, 1.008                      # nm
sites = 4 / (a_lat**2 * c_lat * np.sqrt(3) / 2) * 1e21   # cm^-3
torr = const.torr
to_um_h = torr / (const.k * T) * 1e-6 / sites * 3600 * 1e4

# Balances: integrate the surface gas in time to its steady state
for ratio, h_c, h_n, h_al in [(0.7, h, h, h), (1.0, h, h, h),
                              (1.8, h, h, h), (1.3, 70., 120., 60.)]:
    c0 = ratio * si0

    def flow(t, y):
        si, c, n, al = y
        R = k * (si * c - K)
        return [h * (si0 - si) - R, h_c * (c0 - c) - R,
                h_n * (n0 - n) - R * K_N * n / c,
                h_al * (al0 - al) - R * K_Al * al / si]
    run = solve_ivp(flow, (0, 1), [si0, c0, n0, al0], method="LSODA",
                    rtol=1e-10, atol=1e-17)
    si, c, n, al = run.y[:, -1]
    si_f, c_f, R_f = host(si0, c0, h, h_c, k, K)
    assert np.allclose([si, c], [si_f, c_f], rtol=1e-6, atol=0)
    assert np.isclose(K_N * n / c, dopant(h_n, n0, K_N, c_f, R_f),
                      rtol=1e-6, atol=0)
    assert np.isclose(K_Al * al / si, dopant(h_al, al0, K_Al, si_f, R_f),
                      rtol=1e-6, atol=0)

# Signs of the trends for random parameters and unequal transport
outcomes = {"Al up": 0, "Al down": 0, "N down": 0, "N up": 0}
trials = 0
for _ in range(600):
    h_si, h_c, h_n, h_al = 10 ** rng.uniform(-0.3, 0.3, 4)
    c0 = 10 ** rng.uniform(-0.5, 0.5)
    kk, KK = 10 ** rng.uniform(-1, 2), 10 ** rng.uniform(-4, -1)
    sN, sAl = 10 ** rng.uniform(-2, 1, 2)
    al_margin = np.log(h_al / sAl / h_si)
    n_margin = np.log(h_n / sN / h_c)
    if min(abs(al_margin), abs(n_margin)) < 0.05:
        continue
    trials += 1
    base = host_numeric(1.0, c0, h_si, h_c, kk, KK)
    more_c = host_numeric(1.0, 1.05 * c0, h_si, h_c, kk, KK)
    less_si = host_numeric(0.95, c0, h_si, h_c, kk, KK)

    def both(state):
        si, c, R = state
        return dopant(h_n, 1., sN, c, R), dopant(h_al, 1., sAl, si, R)
    (N1, A1), (N2, A2), (N3, A3) = both(base), both(more_c), both(less_si)
    assert more_c[0] < base[0] and more_c[1] > base[1]
    assert more_c[2] > base[2] and N2 < N1
    assert (A2 > A1) == (al_margin > 0)
    assert less_si[0] < base[0] and less_si[1] > base[1]
    assert A3 > A1 and (N3 < N1) == (n_margin > 0)
    outcomes["Al up" if A2 > A1 else "Al down"] += 1
    outcomes["N down" if N3 < N1 else "N up"] += 1
    # slope of supplied against leftover carbon
    e = 1e-4 * c0
    up = host_numeric(1.0, c0 + e, h_si, h_c, kk, KK)[1]
    dn = host_numeric(1.0, c0 - e, h_si, h_c, kk, KK)[1]
    slope = 1 + h_si / h_c * kk * base[0] / (h_si + kk * base[1])
    assert np.isclose(2 * e / (up - dn), slope, rtol=1e-4)
assert min(outcomes.values()) > 10

# Bond counts in a constructed 4H lattice, growth along +c
stack = np.array([[0, 0], [1/3, 2/3], [2/3, 1/3], [1/3, 2/3]])
cell = a_lat * np.array([[1, 0], [-0.5, np.sqrt(3) / 2]])
si_atoms, c_atoms = [], []
for layer in range(-4, 9):
    for i in range(-2, 3):
        for j in range(-2, 3):
            xy = (stack[layer % 4] + [i, j]) @ cell
            si_atoms.append([*xy, layer * c_lat / 4])
            c_atoms.append([*xy, (layer / 4 + 3 / 16) * c_lat])
si_atoms, c_atoms = np.array(si_atoms), np.array(c_atoms)


def bonds(atom, others):
    near = others[np.linalg.norm(others - atom, axis=1) < 0.21]
    below = int(np.sum(near[:, 2] < atom[2]))
    return below, len(near) - below


c_counts, si_counts = set(), set()
for layer in range(4):
    xy = stack[layer] @ cell
    c_counts.add(bonds([*xy, (layer/4 + 3/16) * c_lat], si_atoms))
    si_counts.add(bonds([*xy, layer * c_lat / 4], c_atoms))
assert c_counts == {(1, 3)} and si_counts == {(3, 1)}
c_below, c_above = c_counts.pop()
si_below, si_above = si_counts.pop()


# Worked example
def layer_at(ratio, h_c=h, sN=K_N, sAl=K_Al):
    si, c, R = host(si0, ratio * si0, h, h_c, k, K)
    N = dopant(h, n0, sN, c, R) * sites
    A = dopant(h, al0, sAl, si, R) * sites
    return si, c, R, N, A


def turnover(h_c=h):
    return brentq(lambda r: layer_at(r, h_c)[3] - layer_at(r, h_c)[4],
                  0.7, 3.0)


lo, hi = 0.7, 1.8
L, M, H = layer_at(lo), layer_at(1.0), layer_at(hi)
assert H[3] < L[3] and H[4] > L[4]

# Unselective capture: dopant follows the plain supply ratio
flat_lo, flat_hi = (layer_at(r, sN=1.0, sAl=1.0) for r in (lo, hi))
assert np.isclose(flat_hi[3], n0 / (hi * si0) * sites)
assert np.isclose(flat_hi[4], al0 / si0 * sites)
assert np.isclose(flat_hi[4], flat_lo[4])

# Counterfactual: nitrogen placed on the silicon sublattice
swap = dopant(h, n0, K_N, H[0], H[2]) / dopant(h, n0, K_N, L[0], L[2])
assert swap > 1

d = 1e-4
P, Q = layer_at(1 + d), layer_at(1 - d)
width = np.log((1 + d) / (1 - d))
slope_N = np.log(P[3] / Q[3]) / width
slope_Al = np.log(P[4] / Q[4]) / width
assert slope_N < -1 and slope_Al > 0
captured_N = H[2] * H[3] / sites / (h * n0)
captured_Al = H[2] * H[4] / sites / (h * al0)
etch = -host(0.0, 0.0, h, h, k, K)[2] * to_um_h

# Neglected effects, rough material inputs
kT = const.k * T / const.e
gap = 3.265 - 6.5e-4 * T**2 / (T + 1300)
m_e, m_h = 0.77, 1.0


def band_density(mass, temp):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * temp
                / const.h**2) ** 1.5 * 1e-6


n_i = np.sqrt(band_density(m_e, T) * band_density(m_h, T)) \
    * np.exp(-gap / (2 * kT))
fermi_lo = np.exp(np.arcsinh((L[3] - L[4]) / (2 * n_i)))
fermi_hi = np.exp(np.arcsinh((H[4] - H[3]) / (2 * n_i)))
# silicon vapour pressure from two rough points: 1 Pa, 10 Pa
T1, T2 = 1908.0, 2102.0
p_sat = np.exp(np.log(10) * (1/T1 - 1/T) / (1/T1 - 1/T2)) / torr
r_drop = brentq(lambda r: layer_at(r)[0] - p_sat, 0.3, 1.5)
# time for exchange before the next atomic row covers a step edge
v_nm_s = H[2] * to_um_h * 1000 / 3600
rows = v_nm_s / np.tan(np.radians(4)) / (a_lat * np.sqrt(3) / 2)
barrier = kT * np.log(1e13 / (10 * rows))
# holes at 300 K from aluminium, level rough
E_Al, T_use = 0.20, 300.0
phi = band_density(m_h, T_use) / 4 \
    * np.exp(-E_Al * const.e / (const.k * T_use))
b = H[3] + phi
holes = (-b + np.sqrt(b * b + 4 * phi * (H[4] - H[3]))) / 2
assert np.isclose(holes * (holes + H[3]) / (H[4] - H[3] - holes), phi)

print(f"growth temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"transport velocity h, all species {h:.0f} cm/s")
print(f"silicon supply {si0:.3f} Torr")
print(f"growth rate constant k {k:.1e} cm/(s Torr)")
print(f"equilibrium product K {K:.1e} Torr^2")
print(f"N supply {n0:.1e} Torr, Al supply {al0:.1e} Torr")
print(f"selectivities K_N {K_N}, K_Al {K_Al}")
print(f"lattice a {a_lat} nm, c {c_lat} nm")
print(f"sites per sublattice {sites:.3e} cm^-3")
print(f"growth rate per Torr cm/s {to_um_h:.3f} um/h")
print("C/Si | um/h | p_Si, p_C mTorr | N, Al cm^-3")
for r in (0.7, 0.85, 1.0, 1.2, 1.5, 1.8):
    si, c, R, N, A = layer_at(r)
    print(f"{r:.2f} | {R*to_um_h:.2f} | {si*1e3:.3f}, {c*1e3:.3f}"
          f" | {N:.2e}, {A:.2e}")
print(f"N falls by factor {L[3]/H[3]:.2f} from {lo} to {hi}")
print(f"Al rises by factor {H[4]/L[4]:.2f} from {lo} to {hi}")
print(f"p_C rises by factor {H[1]/L[1]:.2f}")
print(f"p_Si falls by factor {L[0]/H[0]:.2f}")
print(f"p_Si*p_C changes by factor {H[0]*H[1]/(L[0]*L[1]):.2f}")
print(f"log slope of N at C/Si=1: {slope_N:.2f}")
print(f"log slope of Al at C/Si=1: {slope_Al:.2f}")
print(f"captured share at {hi}: N {captured_N:.4f}, Al {captured_Al:.3f}")
print(f"n-to-p turnover at C/Si {turnover():.3f}")
print(f"etch rate without supply {etch:.3f} um/h")
print(f"K_N=1: N falls by factor {flat_lo[3]/flat_hi[3]:.2f}")
print(f"K_Al=1: Al changes by factor {flat_hi[4]/flat_lo[4]:.2f}")
print(f"N put on Si sites: changes by factor {swap:.2f}")
print(f"Si face, bonds below: C site {c_below}, Si site {si_below}")
print(f"C face, bonds below: C site {c_above}, Si site {si_above}")
print(f"random cases {trials}")
print(f"carbon sweep: Al up {outcomes['Al up']},"
      f" down {outcomes['Al down']}")
print(f"silicon sweep: N down {outcomes['N down']},"
      f" up {outcomes['N up']}")
print(f"rough gap at growth {gap:.2f} eV, n_i {n_i:.1e} cm^-3")
print(f"Fermi factor n/n_i at {lo}: {fermi_lo:.2f}")
print(f"Fermi factor p/n_i at {hi}: {fermi_hi:.2f}")
print(f"turnover if h_C = 0.8 h_Si: {turnover(0.8*h):.3f}")
print(f"rough Si saturation pressure {p_sat*1e3:.1f} mTorr")
print(f"p_Si reaches it at C/Si {r_drop:.2f}")
print(f"step rows at 4 deg offcut, C/Si {hi}: {rows:.0f} per s")
print(f"exchange 10x faster if barrier < {barrier:.2f} eV")
print("  (attempt rate taken as 1e13 per s)")
print(f"rough Al level {E_Al:.2f} eV; at {T_use:.0f} K, C/Si {hi}:")
print(f"  net acceptors {H[4]-H[3]:.2e}, holes {holes:.2e} cm^-3")
print("finished without a failed check")
```

It prints:

```
growth temperature 1873 K, kT 0.1614 eV
transport velocity h, all species 100 cm/s
silicon supply 0.010 Torr
growth rate constant k 1.0e+05 cm/(s Torr)
equilibrium product K 1.0e-06 Torr^2
N supply 1.0e-07 Torr, Al supply 1.0e-08 Torr
selectivities K_N 0.01, K_Al 0.05
lattice a 0.308 nm, c 1.008 nm
sites per sublattice 4.830e+22 cm^-3
growth rate per Torr cm/s 3.842 um/h
C/Si | um/h | p_Si, p_C mTorr | N, Al cm^-3
0.70 | 2.13 | 4.464, 1.464 | 3.18e+16, 5.09e+15
0.85 | 2.47 | 3.576, 2.076 | 2.26e+16, 6.20e+15
1.00 | 2.75 | 2.854, 2.854 | 1.65e+16, 7.52e+15
1.20 | 3.02 | 2.140, 4.140 | 1.14e+16, 9.53e+15
1.50 | 3.28 | 1.472, 6.472 | 7.37e+15, 1.27e+16
1.80 | 3.42 | 1.090, 9.090 | 5.26e+15, 1.57e+16
N falls by factor 6.04 from 0.7 to 1.8
Al rises by factor 3.09 from 0.7 to 1.8
p_C rises by factor 6.21
p_Si falls by factor 4.09
p_Si*p_C changes by factor 1.52
log slope of N at C/Si=1: -1.98
log slope of Al at C/Si=1: 1.26
captured share at 1.8: N 0.0097, Al 0.290
n-to-p turnover at C/Si 1.268
etch rate without supply 0.237 um/h
K_N=1: N falls by factor 2.57
K_Al=1: Al changes by factor 1.00
N put on Si sites: changes by factor 3.83
Si face, bonds below: C site 1, Si site 3
C face, bonds below: C site 3, Si site 1
random cases 578
carbon sweep: Al up 384, down 194
silicon sweep: N down 375, up 203
rough gap at growth 2.55 eV, n_i 1.2e+17 cm^-3
Fermi factor n/n_i at 0.7: 1.12
Fermi factor p/n_i at 1.8: 1.04
turnover if h_C = 0.8 h_Si: 1.469
rough Si saturation pressure 4.7 mTorr
p_Si reaches it at C/Si 0.66
step rows at 4 deg offcut, C/Si 1.8: 51 per s
exchange 10x faster if barrier < 3.83 eV
  (attempt rate taken as 1e13 per s)
rough Al level 0.20 eV; at 300 K, C/Si 1.8:
  net acceptors 1.05e+16, holes 2.68e+15 cm^-3
finished without a failed check
```
